# Differential lifetime and local ideality factor in the ABC model

The ABC model links two quantities of a diode below threshold: the lifetime seen by a small change in carrier density, and the slope of the current–voltage curve. This page derives both and evaluates them at the peak of the internal quantum efficiency.

## Premises and conventions

1. The active layer is undoped, neutral and uniform, with thickness $d$. Electron and hole densities are therefore equal, $n=p$.
2. Stimulated emission and reabsorption are left out. The recombination rate per volume is
$$R(n)=An+Bn^2+Cn^3, \tag{1}$$
with positive constants $A$ (defects), $B$ (spontaneous emission) and $C$ (Auger).
3. Every injected carrier pair recombines in the active layer. With $G$ the injection rate per volume and $q>0$ the elementary charge, the current density is $J=qdG$.
4. The density $n$ is far above the intrinsic density $n_i$, so thermal generation is dropped. In the model, $G=0$ then goes with $n=0$.
5. $V$ is the junction voltage: $qV$ is the separation of the quasi-Fermi levels, without any series voltage drop. Temperature $T$ and band gap $E_g$ are constant.
6. The carriers obey Boltzmann statistics.

Carrier balance reads
$$\frac{dn}{dt}=G-R(n). \tag{2}$$

## Step 1: the differential lifetime

Let a steady state $G=R(n)$ be disturbed by small changes $\delta G$ and $\delta n$. Expanding (1) gives
$$R(n+\delta n)=R(n)+(A+2Bn+3Cn^2)\,\delta n+(B+3Cn)\,\delta n^2+C\,\delta n^3 .$$
Because $Bn+3Cn^2<A+2Bn+3Cn^2$, the ratio of the quadratic term to the linear one is below $|\delta n|/n$ in magnitude. Because $Cn^2<A+2Bn+3Cn^2$, the ratio of the cubic term to the linear one is below $(\delta n/n)^2$. For $|\delta n|\ll n$ the linear term remains, and (2) becomes
$$\frac{d\,\delta n}{dt}=\delta G-\frac{\delta n}{\tau_d},\qquad
\boxed{\frac1{\tau_d}=\frac{dR}{dn}=A+2Bn+3Cn^2.} \tag{3}$$
With $\delta G=0$, the disturbance decays as $e^{-t/\tau_d}$.

The total lifetime is a different quantity. It is defined by $R=n/\tau$, so
$$\frac1\tau=A+Bn+Cn^2. \tag{4}$$

## Step 2: carrier density from differential lifetimes

Since $dR/dn\ge A>0$, the steady-state condition $G=R(n)$ assigns one density to each $G$. Its derivative is $dn/dG=1/(dR/dn)=\tau_d$. Integrating from $G=0$, where $n=0$, yields
$$n(G)=\int_0^G\tau_d(G')\,dG'. \tag{5}$$
In steady state $n=\tau G$ as well. Dividing (5) by $G$ shows that $\tau$ is the average of $\tau_d$ over all injection rates from zero to $G$.

## Step 3: the efficiency peak

The internal quantum efficiency is the radiative share of recombination, $\eta=Bn^2/R$. Its reciprocal is
$$\frac1\eta=1+\frac1B\left(\frac An+Cn\right).$$
The inequality of arithmetic and geometric means gives $A/n+Cn\ge2\sqrt{AC}$, with equality when $A/n=Cn$. The efficiency thus has a single maximum, at
$$n_0=\sqrt{A/C}. \tag{6}$$
Define the dimensionless number $Q=B/\sqrt{AC}$. Then $Cn_0^2=A$ and $Bn_0=QA$, so the peak efficiency is
$$\eta_0=\frac{QA}{A+QA+A}=\frac{Q}{Q+2}.$$
Inserting the same two relations in (3) gives
$$\boxed{\frac1{\tau_d(n_0)}=A(1+2Q+3)=2(Q+2)A.} \tag{7}$$
Equation (4) gives $1/\tau(n_0)=A(Q+2)$. At the peak, the differential lifetime is half the total lifetime.

## Step 4: from density to voltage

Let $N_c$ and $N_v$ be the effective densities of states. Boltzmann statistics give
$$np=N_cN_v\,e^{-E_g/kT}e^{qV/kT}=n_i^2e^{qV/kT}.$$
With $n=p$ this becomes
$$n=n_i\,e^{qV/2kT},\qquad \frac{d\ln n}{dV}=\frac{q}{2kT}. \tag{8}$$

The local ideality factor $m$ is defined by the slope of the current–voltage curve:
$$\frac1m=\frac{kT}{q}\frac{d\ln J}{dV}.$$
In steady state $J=qdR$, and $d$ is constant, so $d\ln J=d\ln R$. The chain rule and (8) give
$$\frac1m=\frac{kT}{q}\,\frac{d\ln R}{d\ln n}\,\frac{d\ln n}{dV}=\frac12\,\frac{n}{R}\frac{dR}{dn}.$$
Using (1) and (3), and cancelling one factor $n$,
$$\boxed{m=\frac{2(A+Bn+Cn^2)}{A+2Bn+3Cn^2}=\frac{2\tau_d}{\tau}.} \tag{9}$$

## Step 5: values of the ideality factor

The local order of recombination is
$$s=\frac{d\ln R}{d\ln n}=\frac{A+2Bn+3Cn^2}{A+Bn+Cn^2},$$
and $m=2/s$. Differentiating once more,
$$n\frac{ds}{dn}=\frac{ABn+4ACn^2+BCn^3}{(A+Bn+Cn^2)^2}>0 .$$
So $m$ falls steadily as the density rises. Its values are:

- **Defect term dominant** ($n\to0$): $s\to1$ and $m\to2$.
- **Radiative term dominant** ($A/B\ll n\ll B/C$): $s\to2$ and $m\to1$. The ratio of the two bounds is $Q^2$, so this window requires $Q\gg1$.
- **Auger term dominant** ($n\to\infty$): $s\to3$ and $m\to2/3$.

Subtracting 1 from (9) locates the crossing:
$$m-1=\frac{A-Cn^2}{A+2Bn+3Cn^2}. \tag{10}$$
This vanishes at $n=n_0$ and at no other positive density. **The ideality factor equals 1 at the efficiency peak for every $Q$**, including cases without a radiative window. It is above 1 on the low-density side and below 1 on the high-density side.

## Numerical illustration: an InGaAsP laser diode below threshold

Consider a model diode with a bulk InGaAsP active layer at 300 K. All its parameters are assumed:

| Parameter | Assumed value |
|---|---|
| $A$ | 10⁶ s⁻¹ |
| $B$ | 10⁻¹⁰ cm³ s⁻¹ |
| $C$ | 10⁻²⁸ cm⁶ s⁻¹ |
| $d$ | 100 nm |
| $E_g$ | 0.95 eV |
| $N_c$ | 4 × 10¹⁷ cm⁻³ |
| $N_v$ | 10¹⁹ cm⁻³ |

Equation (6) places the peak at $n_0=$ 1.00 × 10¹⁷ cm⁻³. Here $Q=$ 10.0 and $\eta_0=$ 0.833. From (7), $\tau_d(n_0)=$ 41.7 ns.

Equations (1), (3), (4) and (9) give three operating points:

| $n$ (cm⁻³) | $J$ (mA/cm²) | $\eta$ | $\tau$ (ns) | $\tau_d$ (ns) | $m$ |
|---|---|---|---|---|---|
| 1.00 × 10¹⁵ | 1.76 | 0.0909 | 909 | 833 | 1.83 |
| 1.00 × 10¹⁶ | 32.2 | 0.498 | 498 | 330 | 1.33 |
| 1.00 × 10¹⁷ | 1920 | 0.833 | 83.3 | 41.7 | 1.00 |

**Check of premise 4.** The parameters give $n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}=$ 2.10 × 10¹⁰ cm⁻³. The lowest density in the table is 4.77 × 10⁴ times larger.

**Check of the threshold condition and premise 6.** For parabolic bands, Fermi–Dirac statistics replace (8) by
$$n=N_cF_{1/2}(\eta_c)=N_vF_{1/2}(\eta_v),\qquad qV=E_g+kT(\eta_c+\eta_v),$$
where $F_j(y)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-y}}$, and $\eta_c$, $\eta_v$ are the reduced quasi-Fermi energies measured into the bands. At $n_0$ this gives $qV=$ 0.797 eV, which is below $E_g$. By the Bernard–Duraffourg condition, optical gain between the bands requires $qV>E_g$. The peak therefore lies below threshold, and so do the two lower densities, because $V$ rises with $n$.

Since $dF_{1/2}/dy=F_{-1/2}$, the relation $m=2/s$ becomes $m=g/s$ with
$$g=\frac{q}{kT}\frac{dV}{d\ln n}=\frac{F_{1/2}(\eta_c)}{F_{-1/2}(\eta_c)}+\frac{F_{1/2}(\eta_v)}{F_{-1/2}(\eta_v)} .$$
At the peak $s=2$, so the ideality factor is $g/2=$ 1.05 with Fermi–Dirac statistics, against 1 with Boltzmann statistics. The lifetimes and the position of the peak do not depend on this choice, because they follow from $R(n)$ alone.